# Planar Capacitance Error of a Coaxial Capacitor Film: a numerical check

```python
"""
Result under test: for a coaxial film of thickness t and mid-surface radius r,
    C_planar / C_true - 1 = t^2/(12 r^2) + t^4/(80 r^4) + ...
and this excess lies between t^2/(12 r^2) and t^2/(12 a b).
Symbols: a = r - t/2 and b = r + t/2 are the electrode radii, L the length,
kappa the relative permittivity, C_planar = kappa r L/(2 t) (Gaussian units),
C_true = kappa L/(2 ln(b/a)).  Lengths are in nm unless a name says otherwise.
'Reduced elastance' is L/(2C); for a uniform film it equals ln(b/a)/kappa.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import ive, kve


def solved_elastance(a, b, kappa=lambda s: np.ones_like(s), n=800):
    """Solve d/ds(kappa s dphi/ds)=0, phi(a)=1, phi(b)=0; return 1/flux."""
    h = (b - a) / n
    mid = a + (np.arange(n) + 0.5) * h
    g = kappa(mid) * mid / h
    band = np.zeros((3, n - 1))
    band[0, 1:] = -g[1:-1]
    band[1] = g[:-1] + g[1:]
    band[2, :-1] = -g[1:-1]
    rhs = np.zeros(n - 1)
    rhs[0] = g[0]
    phi = solve_banded((1, 1), band, rhs)
    return 1.0 / (g[0] * (1.0 - phi[0]))


def solved_excess(tau, reference="middle"):
    """Planar excess from the solved field, for r = 1 and t = tau."""
    a, b = 1 - tau / 2, 1 + tau / 2
    radius = {"middle": 1.0, "inner": a, "geometric": np.sqrt(a * b)}[reference]
    return radius / tau * solved_elastance(a, b) - 1


def offcentre_elastance(a, b, d, n_terms=20, n_points=160):
    """Two-dimensional Laplace solution, inner cylinder displaced by d."""
    angle = np.linspace(0, np.pi, n_points)
    z = np.concatenate([d + a * np.exp(1j * angle), b * np.exp(1j * angle)])
    w = z - d
    columns = [np.ones(len(z)), np.log(abs(w))]
    for k in range(1, n_terms + 1):
        columns.append(((z / b) ** k).real)
        columns.append(((a / w) ** k).real)
    target = np.concatenate([np.ones(n_points), np.zeros(n_points)])
    matrix = np.array(columns).T
    coef = np.linalg.lstsq(matrix, target, rcond=None)[0]
    assert np.max(abs(matrix @ coef - target)) < 1e-8
    return -1.0 / coef[1]


# Leading and next coefficients, extracted from the solved field
f = {tau: solved_excess(tau) / tau**2 for tau in (0.05, 0.1, 0.2, 0.4)}
lead = (4 * f[0.05] - f[0.1]) / 3
assert abs(lead - 1 / 12) < 1e-6
second = (4 * (f[0.2] - 1 / 12) / 0.2**2 - (f[0.4] - 1 / 12) / 0.4**2) / 3
assert abs(second - 1 / 80) < 5e-5

# Strict bounds, from thin to very thick films
for tau in (0.1, 0.2, 0.4, 0.8, 1.2, 1.5):
    value = solved_excess(tau)
    assert tau**2 / 12 < value < tau**2 / (12 * (1 - tau**2 / 4))

# Other reference areas
inner = [solved_excess(x, "inner") / x for x in (0.05, 0.1)]
inner_coef = 2 * inner[0] - inner[1]
assert abs(inner_coef + 1 / 2) < 5e-4
geo = [solved_excess(x, "geometric") / x**2 for x in (0.05, 0.1)]
geo_coef = (4 * geo[0] - geo[1]) / 3
assert abs(geo_coef + 1 / 24) < 1e-5

# Worked example: rough values for a DRAM pillar with a rutile TiO2 film
t, r, L, kappa, volt = 8.0, 20.0, 1000.0, 90.0, 0.5
a, b = r - t / 2, r + t / 2
log_ratio = np.log(b / a)
fF_per_cm = 4 * np.pi * sc.epsilon_0 * 0.01 * 1e15
C_true_cm = kappa * L / (2 * log_ratio) * 1e-7
C_true = C_true_cm * fF_per_cm
C_planar = kappa * r * L / (2 * t) * 1e-7 * fF_per_cm
excess = C_planar / C_true - 1
C_solved = L / (2 * solved_elastance(a, b, lambda s: kappa + 0 * s))
C_solved *= 1e-7 * fF_per_cm
assert abs(C_solved / C_true - 1) < 1e-6
assert abs(excess - solved_excess(t / r)) < 1e-6

# Electrode screening: thin-layer elastance against the Bessel solution
lam = 0.05
screen = lam / a + lam / b
bessel = (lam / a * ive(0, a / lam) / ive(1, a / lam)
          + lam / b * kve(0, b / lam) / kve(1, b / lam))
assert abs(screen / bessel - 1) < 1e-3
elast_screened = log_ratio / kappa + screen
C_screened = L / (2 * elast_screened) * 1e-7 * fF_per_cm
excess_screened = elast_screened * r / (t / kappa + 2 * lam) - 1
screen_part = screen * r / (2 * lam) - 1
assert abs(screen_part - (r**2 / (a * b) - 1)) < 1e-12

# Dielectric anisotropy: inner and outer halves with different orientation
kappa_c = 170.0


def layered_excess(k_in, k_out):
    elast = np.log(r / a) / k_in + np.log(b / r) / k_out
    solved = solved_elastance(a, b, lambda s: np.where(s < r, k_in, k_out))
    assert abs(solved / elast - 1) < 1e-5
    return elast * r / (t / 2 / k_in + t / 2 / k_out) - 1


low_inside = layered_excess(kappa, kappa_c)
low_outside = layered_excess(kappa_c, kappa)
assert low_inside > excess > 0 > low_outside

# Off-centre pillar and closed bottom
shift = 1.0
elast_shift = np.arccosh((a**2 + b**2 - shift**2) / (2 * a * b))
assert abs(offcentre_elastance(a, b, shift) / elast_shift - 1) < 1e-7
gain_shift = log_ratio / elast_shift - 1
excess_shift = r / t * elast_shift - 1
bottom = (np.pi * r**2) / (2 * np.pi * r * L)

# Field, leakage and temperature (1 V/nm = 10 MV/cm)
field_inner = volt / (a * log_ratio)
field_planar = volt / t
breakdown = 2.0
temp, barrier, kappa_opt, mass, refresh = 360.0, 1.1, 6.5, 1.0, 0.064
kT = sc.k * temp / sc.e
lowering = np.sqrt(sc.e * field_inner * 1e9
                   / (4 * np.pi * sc.epsilon_0 * kappa_opt))
richardson = 4 * np.pi * sc.m_e * sc.k**2 * sc.e / sc.h**3
thermal_exp = (barrier - lowering) / kT
J = richardson * temp**2 * np.exp(-thermal_exp) * 1e-4
area_cm2 = 2 * np.pi * a * L * 1e-14
charge = C_true * 1e-15 * volt
lost = J * area_cm2 * refresh / charge
wave = np.sqrt(2 * mass * sc.m_e * sc.e) / sc.hbar * 1e-9
tunnel_exp = 2 * wave * quad(
    lambda s: np.sqrt(barrier - volt * np.log(s / a) / log_ratio), a, b)[0]
assert tunnel_exp > thermal_exp
temp_coef, temp_rise = -1e-3, 60.0

print("COEFFICIENTS FROM THE SOLVED FIELD")
print(f"of t^2/r^2, mid-surface area: {lead:.6f} (1/12 = {1/12:.6f})")
print(f"of t^4/r^4, mid-surface area: {second:.5f} (1/80 = {1/80:.5f})")
print(f"of t/r, inner area: {inner_coef:.4f}")
print(f"of t^2/r^2, geometric-mean radius: {geo_coef:.5f}")
print("OVERESTIMATE AGAINST t/r (percent): full, leading, upper bound")
for tau in (0.1, 0.2, 0.4, 0.8, 1.2):
    full = np.log((1 + tau / 2) / (1 - tau / 2)) / tau - 1
    upper = tau**2 / (12 * (1 - tau**2 / 4))
    print(f"t/r = {tau:.1f}: {100*full:.4f}, {100*tau**2/12:.4f}, "
          f"{100*upper:.4f}")
print("EXAMPLE (rough TiO2 DRAM pillar values)")
print(f"t = {t:.0f} nm, r = {r:.0f} nm, L = {L:.0f} nm, kappa = {kappa:.0f}")
print(f"a = {a:.0f} nm, b = {b:.0f} nm, ln(b/a) = {log_ratio:.6f}")
print(f"true capacitance: {C_true:.4f} fF = {C_true_cm:.6f} cm")
print(f"planar capacitance: {C_planar:.4f} fF")
print(f"difference: {C_planar-C_true:.4f} fF")
print(f"overestimate relative to true C: {100*excess:.4f} %")
print(f"leading term: {100*t**2/(12*r**2):.4f} %")
print(f"with next term: {100*(t**2/(12*r**2)+t**4/(80*r**4)):.4f} %")
print(f"upper bound: {100*t**2/(12*a*b):.4f} %")
print(f"relative to planar C: {100*(1-C_true/C_planar):.4f} %")
print(f"exact effective radius t/ln(b/a): {t/log_ratio:.4f} nm")
print(f"thickness error of equal size: {excess*t:.3f} nm")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"screening length per electrode: {lam:.2f} nm")
print(f"C with screening: {C_screened:.2f} fF "
      f"({100*(C_screened/C_true-1):.1f} %)")
print(f"overestimate with screening: {100*excess_screened:.2f} %")
print(f"excess of the screening part alone: {100*screen_part:.2f} %")
print(f"kappa along the rutile c axis: {kappa_c:.0f}")
print(f"overestimate, low kappa in inner half: {100*low_inside:.2f} %")
print(f"overestimate, low kappa in outer half: {100*low_outside:.2f} %")
print(f"pillar off centre by {shift:.0f} nm: C up {100*gain_shift:.2f} %")
print(f"overestimate for that pillar: {100*excess_shift:.2f} %")
print(f"closed flat bottom, estimate: C up {100*bottom:.1f} %")
print(f"voltage: {volt:.1f} V; planar field: {10*field_planar:.3f} MV/cm")
print(f"field at inner electrode: {10*field_inner:.3f} MV/cm")
print(f"rough breakdown field: {breakdown:.0f} MV/cm; "
      f"share used: {10*field_inner/breakdown:.2f}")
print(f"leakage inputs: {temp:.0f} K, barrier {barrier:.1f} eV, "
      f"optical kappa {kappa_opt:.1f}")
print(f"barrier lowering: {lowering:.3f} eV")
print(f"thermionic current density: {J:.1e} A/cm2")
print(f"charge lost in {1000*refresh:.0f} ms: {100*lost:.2f} %")
print(f"thermionic exponent: {thermal_exp:.1f}")
print(f"tunnelling exponent (mass {mass:.0f} m_e): {tunnel_exp:.1f}")
print(f"kappa drift at {temp_coef:.0e} per K over {temp_rise:.0f} K: "
      f"{100*temp_coef*temp_rise:.0f} %")
print("every check passed")
```

It prints:

```
COEFFICIENTS FROM THE SOLVED FIELD
of t^2/r^2, mid-surface area: 0.083333 (1/12 = 0.083333)
of t^4/r^4, mid-surface area: 0.01249 (1/80 = 0.01250)
of t/r, inner area: -0.4998
of t^2/r^2, geometric-mean radius: -0.04167
OVERESTIMATE AGAINST t/r (percent): full, leading, upper bound
t/r = 0.1: 0.0835, 0.0833, 0.0835
t/r = 0.2: 0.3353, 0.3333, 0.3367
t/r = 0.4: 1.3663, 1.3333, 1.3889
t/r = 0.8: 5.9122, 5.3333, 6.3492
t/r = 1.2: 15.5245, 12.0000, 18.7500
EXAMPLE (rough TiO2 DRAM pillar values)
t = 8 nm, r = 20 nm, L = 1000 nm, kappa = 90
a = 16 nm, b = 24 nm, ln(b/a) = 0.405465
true capacitance: 12.3486 fF = 0.011098 cm
planar capacitance: 12.5173 fF
difference: 0.1687 fF
overestimate relative to true C: 1.3663 %
leading term: 1.3333 %
with next term: 1.3653 %
upper bound: 1.3889 %
relative to planar C: 1.3479 %
exact effective radius t/ln(b/a): 19.7304 nm
thickness error of equal size: 0.109 nm
NEGLECTED EFFECTS (rough inputs)
screening length per electrode: 0.05 nm
C with screening: 5.73 fF (-53.6 %)
overestimate with screening: 2.85 %
excess of the screening part alone: 4.17 %
kappa along the rutile c axis: 170
overestimate, low kappa in inner half: 4.51 %
overestimate, low kappa in outer half: -1.77 %
pillar off centre by 1 nm: C up 0.78 %
overestimate for that pillar: 0.58 %
closed flat bottom, estimate: C up 1.0 %
voltage: 0.5 V; planar field: 0.625 MV/cm
field at inner electrode: 0.771 MV/cm
rough breakdown field: 2 MV/cm; share used: 0.39
leakage inputs: 360 K, barrier 1.1 eV, optical kappa 6.5
barrier lowering: 0.131 eV
thermionic current density: 4.2e-07 A/cm2
charge lost in 64 ms: 0.44 %
thermionic exponent: 31.2
tunnelling exponent (mass 1 m_e): 74.5
kappa drift at -1e-03 per K over 60 K: -6 %
every check passed
```
